**Onsager escape probability: formula, numerical solutions and neglected effects**

A carrier diffusing in an attractive Coulomb potential escapes a point sink with probability \(\exp(-r_c/r_0)\), where \(r_0\) is the initial separation and \(r_c\) is the radius at which the Coulomb energy has magnitude \(k_BT\). The program asserts that this function satisfies the radial equation symbolically. It also asserts agreement with finite-difference solutions, for finite radii and in the limit, and with simulated Brownian trajectories. Further assertions cover the long-time survival law, the first-order effect of an applied field, the convergence of the strongest-field solution, and the inertial integrator in a case where inertia is a small correction. For rough SiO₂ parameters at 300 K the output gives \(r_c=14.3\) nm and an escape probability of 0.168 from 8 nm. A field of 3.6 kV/cm changes this by 10% to first order, and at 0.1 MV/cm the numerical value is 0.536. The remaining lines illustrate the effects of a finite outer radius, hot carriers, inertia and temperature, and print the quantum length and energy scales without correcting for them. The inertia run suggests a higher escape probability but doesn't establish the size of the shift, since its printed error is only statistical and leaves out the bias of the position-dependent time step. The hot-carrier estimate depends on the chosen sink radius: the mobility law already fails farther out, where the drift is still below the thermal speed.

## Numerical verification

```python
# Result under test: a carrier diffusing in the attractive Coulomb potential
# U = -kT*rc/r, started at separation r0 from a small perfect sink, escapes
# to infinity with probability exp(-rc/r0).
# rc: Onsager radius, where |U| = kT;  a: sink radius;  R: outer radius;
# D: diffusion coefficient;  f = e*E/kT: applied field as inverse length.
# Also tested: the slow approach in time and the first-order field effect.
import numpy as np
import sympy as sym
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)


def escape_formula(r0, rc, a, R):
    """Derived probability of reaching R before a (a = 0 is allowed)."""
    sink = np.exp(-rc / a) if a > 0 else 0.0
    return (np.exp(-rc / r0) - sink) / (np.exp(-rc / R) - sink)


def escape_numeric(r0, rc, f, a, R, lmax=20, n=700):
    """Finite differences in ln r and Legendre series in angle for
    lap(phi) - (rc/r^2) dphi/dr + f dphi/dz = 0, phi(a)=0, phi(R)=1.
    Returns phi averaged over the directions of the starting point."""
    s = np.linspace(np.log(a), np.log(R), n + 2)
    h = s[1] - s[0]
    r = np.exp(s[1:-1])
    shape = (n, n + 2)
    first = sp.diags([-1.0, 1.0], [0, 2], shape=shape) / (2 * h)
    second = sp.diags([1.0, -2.0, 1.0], [0, 1, 2], shape=shape) / h**2
    value = sp.diags([1.0], [1], shape=shape)
    l = np.arange(lmax + 1.0)
    from_below = l[1:] / (2 * l[1:] - 1)
    from_above = (l[:-1] + 1) / (2 * l[:-1] + 3)
    slope_mix = sp.diags([from_below, from_above], [-1, 1])
    value_mix = sp.diags([-from_below * (l[1:] - 1),
                          from_above * (l[:-1] + 2)], [-1, 1])
    radial = second + sp.diags(1 - rc / r) @ first
    matrix = (sp.kron(radial, sp.identity(lmax + 1))
              - sp.kron(value, sp.diags(l * (l + 1)))
              + f * sp.kron(sp.diags(r) @ first, slope_mix)
              + f * sp.kron(sp.diags(r) @ value, value_mix)).tocsc()
    k = lmax + 1
    total = matrix.shape[1]
    rhs = -matrix[:, [total - k]].toarray().ravel()
    phi = spsolve(matrix[:, k:total - k].tocsc(), rhs).reshape(n, k)[:, 0]
    return float(CubicSpline(s[1:-1], phi)(np.log(r0)))


def survival_numeric(r0, times, n=700):
    """Survival S(r0, t) by time integration; lengths in rc, times in rc^2/D."""
    edges = np.linspace(np.log(1 / 15), np.log(2000.0), n + 1)
    h = edges[1] - edges[0]
    s = 0.5 * (edges[1:] + edges[:-1])
    r, face = np.exp(s), np.exp(edges)
    weight = r**3 * np.exp(1 / r) * h
    link = face * np.exp(1 / face) / h
    link[0] *= 2.0       # the sink lies half a cell from the first centre
    link[-1] = 0.0       # far reflecting wall, not reached in these times
    generator = sp.diags([link[1:-1] / weight[1:],
                          -(link[:-1] + link[1:]) / weight,
                          link[1:-1] / weight[:-1]], [-1, 0, 1]).tocsc()
    run = solve_ivp(lambda t, y: generator @ y, (0, times[-1]), np.ones(n),
                    method="BDF", jac=generator, t_eval=times,
                    rtol=1e-7, atol=1e-10)
    assert run.success
    return np.array([float(CubicSpline(s, y)(np.log(r0))) for y in run.y.T])


def brownian_escape(r0, a, R, walkers):
    """Fraction of overdamped trajectories reaching R before a (rc = D = 1)."""
    x = np.zeros((walkers, 3))
    x[:, 2] = r0
    r = np.full(walkers, r0)
    escaped = 0
    while len(x):
        dt = (0.003 * r**2 * np.minimum(r, 1.0))[:, None]
        x = (x - x / r[:, None]**3 * dt
             + np.sqrt(2 * dt) * rng.standard_normal(x.shape))
        r = np.sqrt((x * x).sum(axis=1))
        escaped += int((r >= R).sum())
        keep = (r > a) & (r < R)
        x, r = x[keep], r[keep]
    return escaped / walkers


def inertial_escape(r0, rc, step_length, core, R, walkers):
    """Underdamped Langevin motion; time in tau, speed in sqrt(kT/m),
    step_length = tau*sqrt(kT/m). Captured: r < core or energy < -8 kT."""
    x = np.zeros((walkers, 3))
    x[:, 2] = r0
    v = rng.standard_normal((walkers, 3))
    r = np.full(walkers, float(r0))
    pull = rc * step_length
    escaped = 0
    while len(x):
        dt = np.minimum(0.3, 0.03 * r)[:, None]
        v = v - 0.5 * dt * pull * x / r[:, None]**3
        x = x + 0.5 * dt * step_length * v
        c = np.exp(-dt)
        v = c * v + np.sqrt(1 - c * c) * rng.standard_normal(v.shape)
        x = x + 0.5 * dt * step_length * v
        r = np.sqrt((x * x).sum(axis=1))
        v = v - 0.5 * dt * pull * x / r[:, None]**3
        energy = 0.5 * (v * v).sum(axis=1) - rc / r
        caught = (r < core) | (energy < -8.0)
        out = (r >= R) & ~caught
        escaped += int(out.sum())
        keep = ~(caught | out)
        x, v, r = x[keep], v[keep], r[keep]
    return escaped / walkers


# ---- material parameters (rough typical values for SiO2) and scales
eps_r, T, mobility_cm2, mass_ratio, r0 = 3.9, 300.0, 20.0, 0.5, 8.0
kT = const.k * T
kT_eV = kT / const.e
rc = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r * kT) * 1e9   # nm
mass = mass_ratio * const.m_e
mobility = mobility_cm2 * 1e-4
D = mobility * kT_eV                                                  # m^2/s
time_unit = (rc * 1e-9)**2 / D
phi0 = np.exp(-rc / r0)

# ---- symbolic check of the radial equation
q, b = sym.symbols("q b", positive=True)
trial = sym.exp(-b / q)
residual = (sym.diff(trial, q, 2)
            + (2 / q - b / q**2) * sym.diff(trial, q))
assert sym.simplify(residual) == 0

# ---- discretized equation: finite radii, then the limit
finite_num = escape_numeric(1.0, 1.0, 0.0, 0.5, 5.0, lmax=1)
finite_formula = escape_formula(1.0, 1.0, 0.5, 5.0)
assert abs(finite_num / finite_formula - 1) < 1e-3
limit_num = escape_numeric(r0, rc, 0.0, rc / 15, 1e4 * rc, lmax=1, n=1500)
assert abs(limit_num / phi0 - 1) < 1e-3

# ---- Brownian trajectories; tolerance: 4 standard errors plus step bias
walk_num = brownian_escape(1 / 1.5, 1 / 6, 10.0, 40000)
walk_formula = escape_formula(1 / 1.5, 1.0, 1 / 6, 10.0)
assert abs(walk_num - walk_formula) < 0.012

# ---- approach to the final value in time
times = np.array([10.0, 100.0, 1000.0])
survival = survival_numeric(r0 / rc, times)
survival_law = phi0 * (1 + 1 / np.sqrt(np.pi * times))
tail_ratio = (survival[-1] / phi0 - 1) * np.sqrt(np.pi * times[-1])
assert abs(tail_ratio - 1) < 0.03

# ---- applied field
fields = np.array([0.001, 0.01, 0.1])                   # MV/cm
inverse_lengths = fields * 0.1 / kT_eV                  # 1/nm
field_escape = [escape_numeric(r0, rc, f, rc / 15, 30 / f)
                for f in inverse_lengths]
slope_ratio = ((field_escape[0] / phi0 - 1)
               / (inverse_lengths[0] * rc / 2))
assert abs(slope_ratio - 1) < 0.06      # next order in the field remains
coarse = escape_numeric(r0, rc, inverse_lengths[-1], rc / 15,
                        30 / inverse_lengths[-1], lmax=14, n=500)
assert abs(coarse / field_escape[-1] - 1) < 2e-3
field_ten_percent = 0.2 * kT_eV / rc * 10               # MV/cm

# ---- sizes of other neglected effects
tau = mobility * mass / const.e
speed = np.sqrt(3 * kT / mass)
free_path = speed * tau * 1e9
step_length = free_path / np.sqrt(3)
hot_radius = np.sqrt(D * rc * 1e-9 / speed) * 1e9
thermal_length = const.hbar / np.sqrt(mass * kT) * 1e9
# integrator check at r0 = rc, where inertia is a small correction
check_inertial = inertial_escape(rc, rc, step_length, 1.0, 2 * rc, 3000)
check_formula = escape_formula(rc, rc, 0.0, 2 * rc)
assert abs(check_inertial - check_formula) < 0.06
n_inertial = 5000
inertial = inertial_escape(r0, rc, step_length, 1.0, 3 * rc, n_inertial)
inertial_error = np.sqrt(inertial * (1 - inertial) / n_inertial)
no_inertia = escape_formula(r0, rc, 0.0, 3 * rc)

print("EXAMPLE: electron near a fixed hole in SiO2 (rough parameters)")
print(f"relative permittivity                 {eps_r:.1f}")
print(f"temperature                           {T:.0f} K")
print(f"mobility                              {mobility_cm2:.0f} cm2/Vs")
print(f"effective mass / electron mass        {mass_ratio:.1f}")
print(f"thermal energy kT                     {kT_eV:.5f} eV")
print(f"Onsager radius rc                     {rc:.3f} nm")
print(f"starting separation r0                {r0:.1f} nm")
print(f"rc/r0                                 {rc / r0:.4f}")
print(f"escape probability exp(-rc/r0)        {phi0:.4f}")
for sep in (3.0, 5.0, rc, 30.0):
    print(f"escape from {sep:6.2f} nm                 {np.exp(-rc/sep):.4f}")
print(f"diffusion coefficient                 {D * 1e4:.4f} cm2/s")
print(f"time unit rc^2/D                      {time_unit * 1e12:.3f} ps")
print("TESTS (numerical, formula)")
print(f"r0=rc, a=rc/2, R=5rc: {finite_num:.5f}, {finite_formula:.5f}")
print(f"example, small sink, far wall: {limit_num:.5f}, {phi0:.5f}")
print(f"Brownian, r0=rc/1.5, a=rc/6, R=10rc: "
      f"{walk_num:.4f}, {walk_formula:.4f}")
for t, num, law in zip(times, survival, survival_law):
    print(f"survival at {t * time_unit * 1e12:7.1f} ps: {num:.4f}, {law:.4f}")
print(f"long-time coefficient, numerical/law  {tail_ratio:.4f}")
print("NEGLECTED EFFECTS")
for E, f, num in zip(fields, inverse_lengths, field_escape):
    print(f"field {E:.3f} MV/cm: escape {num:.4f}, "
          f"first order {phi0 * (1 + f * rc / 2):.4f}")
print(f"field slope, numerical/law            {slope_ratio:.4f}")
print(f"field for 10% first-order change      "
      f"{field_ten_percent * 1e3:.2f} kV/cm")
for wall in (20.0, 100.0):
    print(f"escape to outer sphere of {wall:5.0f} nm     "
          f"{escape_formula(r0, rc, 0.0, wall):.4f}")
print(f"radius where drift = thermal speed    {hot_radius:.2f} nm")
print(f"escape with that radius as sink       "
      f"{escape_formula(r0, rc, hot_radius, np.inf):.4f}")
print(f"relaxation time from mobility         {tau * 1e15:.2f} fs")
print(f"mean free path                        {free_path:.3f} nm")
print(f"length r0^2/rc, kT / local slope of U {r0**2 / rc:.2f} nm")
print(f"outer radius of inertia runs          {3 * rc:.1f} nm")
print(f"escape with inertia                   "
      f"{inertial:.3f} +- {inertial_error:.3f}")
print(f"escape without inertia, same radius   {no_inertia:.3f}")
print(f"inertia check at r0=rc, R=2rc: "
      f"{check_inertial:.3f}, diffusion {check_formula:.3f}")
print(f"thermal length hbar/sqrt(m kT)        {thermal_length:.2f} nm")
print(f"hbar/tau                              "
      f"{const.hbar / tau / const.e:.3f} eV")
print(f"Onsager radius at 400 K               {rc * T / 400:.2f} nm")
print(f"escape probability at 400 K           "
      f"{np.exp(-rc * T / 400 / r0):.4f}")
print("PASS")
```

Output:

```
EXAMPLE: electron near a fixed hole in SiO2 (rough parameters)
relative permittivity                 3.9
temperature                           300 K
mobility                              20 cm2/Vs
effective mass / electron mass        0.5
thermal energy kT                     0.02585 eV
Onsager radius rc                     14.282 nm
starting separation r0                8.0 nm
rc/r0                                 1.7853
escape probability exp(-rc/r0)        0.1678
escape from   3.00 nm                 0.0086
escape from   5.00 nm                 0.0575
escape from  14.28 nm                 0.3679
escape from  30.00 nm                 0.6212
diffusion coefficient                 0.5170 cm2/s
time unit rc^2/D                      3.945 ps
TESTS (numerical, formula)
r0=rc, a=rc/2, R=5rc: 0.34028, 0.34028
example, small sink, far wall: 0.16777, 0.16775
Brownian, r0=rc/1.5, a=rc/6, R=10rc: 0.2468, 0.2445
survival at    39.5 ps: 0.1983, 0.1977
survival at   394.5 ps: 0.1772, 0.1772
survival at  3945.1 ps: 0.1707, 0.1707
long-time coefficient, numerical/law  0.9997
NEGLECTED EFFECTS
field 0.001 MV/cm: escape 0.1724, first order 0.1724
field 0.010 MV/cm: escape 0.2135, first order 0.2141
field 0.100 MV/cm: escape 0.5363, first order 0.6311
field slope, numerical/law            0.9977
field for 10% first-order change      3.62 kV/cm
escape to outer sphere of    20 nm     0.3426
escape to outer sphere of   100 nm     0.1935
radius where drift = thermal speed    2.11 nm
escape with that radius as sink       0.1668
relaxation time from mobility         5.69 fs
mean free path                        0.939 nm
length r0^2/rc, kT / local slope of U 4.48 nm
outer radius of inertia runs          42.8 nm
escape with inertia                   0.252 +- 0.006
escape without inertia, same radius   0.234
inertia check at r0=rc, R=2rc: 0.620, diffusion 0.607
thermal length hbar/sqrt(m kT)        2.43 nm
hbar/tau                              0.116 eV
Onsager radius at 400 K               10.71 nm
escape probability at 400 K           0.2621
PASS
```
